# Shooting for the Thomas-Fermi slope and the instability of outward integration: test program

```python
"""
Thomas-Fermi atom: phi'' = phi^(3/2)/sqrt(x), phi(0)=1, phi(infinity)=0.
Result under test: the initial slope B = phi'(0) is -1.588071, found by
shooting in t = sqrt(x); slope errors grow outward as x^p, p=(1+sqrt(73))/2.
Symbols: u(t) = phi, w(t) = dphi/dx, so u' = 2 t w and w' = 2 u^(3/2);
v = dphi/dB is the sensitivity to the slope and z = dv/dx;
Z = nuclear charge, b = length unit of the atom (r = b x), in bohr.
An inward integration from the tail 144/x^3 supplies an independent slope.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.constants import physical_constants


def rhs(t, y):
    u, w = y
    return (2.0 * t * w, 2.0 * max(u, 0.0) ** 1.5)


def crosses_zero(t, y):
    return y[0]


def turns_up(t, y):
    return y[1]


crosses_zero.terminal = True
crosses_zero.direction = -1
turns_up.terminal = True
turns_up.direction = 1


def start_state(B, t0, extended=False):
    """Truncated Baker series for phi and its x-derivative."""
    u = 1 + B * t0**2 + 4 * t0**3 / 3
    w = B + 2 * t0
    if extended:
        u += 2 * B * t0**5 / 5 + t0**6 / 3
        w += B * t0**3 + t0**4
    return [u, w]


def shoot(B, t0=0.0, extended=False, rtol=1e-13):
    """Return (-1 if phi crosses zero, +1 if it turns up; x of the event)."""
    run = solve_ivp(rhs, (t0, 60.0), start_state(B, t0, extended),
                    method="DOP853", rtol=rtol, atol=1e-18,
                    events=(crosses_zero, turns_up))
    assert run.status == 1, "no decision reached"
    side = -1 if len(run.t_events[0]) else 1
    return side, run.t[-1] ** 2


def bisect_slope(low, high, width, t0=0.0, extended=False):
    count = 0
    while high - low > width:
        middle = 0.5 * (low + high)
        if middle == low or middle == high:
            break
        if shoot(middle, t0, extended)[0] < 0:
            low = middle
        else:
            high = middle
        count += 1
    return low, high, count


def outward(B, t_end):
    run = solve_ivp(rhs, (0.0, t_end), [1.0, B], method="DOP853",
                    rtol=1e-13, atol=1e-18)
    assert run.success
    return run.y[:, -1]


# Outward shooting from t = 0 down to neighbouring floating-point numbers
B_floor = -12.0 ** (1 / 3)
assert shoot(B_floor)[0] == -1
assert shoot(-0.01)[0] == 1
B_low, B_high, n_bisect = bisect_slope(B_floor, 0.0, 0.0)
B_out = 0.5 * (B_low + B_high)
assert abs(B_out + 1.588071) < 5e-7

# Inward integration from the tail, then rescaling to phi(0) = 1
root73 = np.sqrt(73.0)
tail_power = (root73 - 7) / 2
X_far, tail_eps = 1.0e5, 1.0e-3


def inward(disturbance=0.0):
    f = 144 / X_far**3 * (1 - tail_eps)
    df = 144 / X_far**4 * (-3 + tail_eps * (3 + tail_power))
    run = solve_ivp(rhs, (np.sqrt(X_far), 0.0),
                    [f, df * (1 + disturbance)], method="DOP853",
                    rtol=1e-13, atol=1e-30, dense_output=True)
    assert run.success
    f0, df0 = run.y[:, -1]
    return df0 / f0 ** (4 / 3), f0 ** (-1 / 3), run.sol


B_in, scale, inward_solution = inward()
B_disturbed = inward(1e-4)[0]
assert abs(B_in - B_out) < 1e-10
assert abs(B_disturbed - B_in) < 1e-10


def phi(t):
    return scale**3 * inward_solution(np.sqrt(scale) * t)[0]


phi_50_out = outward(B_out, np.sqrt(50.0))[0]
assert abs(phi_50_out / phi(np.sqrt(50.0)) - 1) < 1e-6
tail_ratio = 1e12 * phi(100.0) / 144
assert abs(tail_ratio - 1) < 0.02

# Baker series against the integrated solution at t = 0.1
t_s = 0.1
missing = outward(B_out, t_s)[0] - start_state(B_out, t_s)[0]
missing_series = (2 * B_out * t_s**5 / 5 + t_s**6 / 3
                  + 3 * B_out**2 * t_s**7 / 70)
assert abs(missing - missing_series) < 5e-9

# Slope found when the truncated series starts the run at t0
truncated = []
for t0 in (0.1, 0.03, 0.01, 0.005):
    lo, hi, _ = bisect_slope(-1.60, -1.58, 1e-12, t0)
    found = 0.5 * (lo + hi)
    predicted = B_out * t0**3 + t0**4
    assert abs(found - B_out - predicted) < 6 * t0**5 + 1e-11
    truncated.append((t0, found, found - B_out, predicted))
assert round(truncated[2][1], 6) != round(B_out, 6)
assert round(truncated[3][1], 6) == round(B_out, 6)
t_e = 0.03
lo, hi, _ = bisect_slope(-1.60, -1.58, 1e-12, t_e, True)
shift_ext = 0.5 * (lo + hi) - B_out
shift_ext_pred = 3 * B_out**2 * t_e**5 / 20
assert abs(shift_ext - shift_ext_pred) < 3 * t_e**6


# Sensitivity to the slope, along the accurate inward solution
def sensitivity_rhs(t, y):
    return (2 * t * y[1], 3 * np.sqrt(phi(t)) * y[0])


def sensitivity(t_start):
    run = solve_ivp(sensitivity_rhs, (t_start, 100.0), [0.0, 1.0],
                    method="DOP853", rtol=1e-10, atol=1e-14,
                    dense_output=True)
    assert run.success
    return run.sol


sens = sensitivity(0.0)
sens_late = sensitivity(np.sqrt(10.0))


def exponent(solution, x):
    v, z = solution(np.sqrt(x))
    return x * z / v


p_grow = (1 + root73) / 2
assert abs(exponent(sens, 1e4) - p_grow) < 0.03
assert abs(exponent(sens_late, 1e4) - exponent(sens, 1e4)) < 1e-3
t_test = np.linspace(0.2, 100, 200)
assert np.all(sens(t_test)[0] > t_test**2)
h = 1e-6
t10 = np.sqrt(10.0)
v10_diff = (outward(B_out + h, t10)[0] - outward(B_out - h, t10)[0]) / (2 * h)
v10 = sens(t10)[0]
assert abs(v10_diff / v10 - 1) < 1e-4


def failure_estimate(eps):
    """x at which eps*v equals phi."""
    t = brentq(lambda s: np.log(eps * sens(s)[0] / phi(s)), 0.1, 95.0)
    return t**2


failures = []
for eps in (1e-2, 1e-4, 1e-6, 1e-8):
    side_low, x_zero = shoot(B_out - eps)
    side_high, x_turn = shoot(B_out + eps)
    x_est = failure_estimate(eps)
    assert side_low == -1 and side_high == 1
    assert x_est < x_zero < 1.2 * x_est
    failures.append((eps, x_est, x_zero, x_turn))
x_loose = shoot(B_out - 1e-6, rtol=1e-9)[1]
assert abs(x_loose / failures[2][2] - 1) < 0.02

ulp = B_high - B_low
x_ends = (shoot(B_low)[1], shoot(B_high)[1])
x_ulp = failure_estimate(ulp)
# loose factor two: step and rounding errors can shift the bracket by many
# spacings, but the reach changes only slowly with the slope error
assert 0.5 < min(x_ends) / x_ulp < 2.0
side_six, x_six = shoot(-1.588071)
assert side_six == 1
digit_factor = np.sqrt(failures[3][2] / failures[2][2])
digit_limit = 10 ** (1 / (p_grow + 3))

# Neutral Cd atom: energy from the slope and from the density
Z = 48
b = 0.5 * (3 * np.pi / 4) ** (2 / 3) * Z ** (-1 / 3)
nodes, weights = np.polynomial.legendre.leggauss(40)
edges = [0.0] + [2.0**k for k in range(9)]
t_q = np.concatenate([0.5 * (c - a) * nodes + 0.5 * (a + c)
                      for a, c in zip(edges[:-1], edges[1:])])
w_q = np.concatenate([0.5 * (c - a) * weights
                      for a, c in zip(edges[:-1], edges[1:])])
f_q = phi(t_q)
r_q = b * t_q**2
density = Z / (4 * np.pi * b**3) * (f_q / t_q**2) ** 1.5
volume = 4 * np.pi * r_q**2 * 2 * b * t_q * w_q
shell = density * volume
electrons = shell.sum()
kinetic = 0.3 * (3 * np.pi**2) ** (2 / 3) * np.sum(density ** (5 / 3) * volume)
potential_nucleus = np.sum(shell / r_q)
attraction = -Z * potential_nucleus
repulsion = 0.5 * np.sum(shell * Z * (1 - f_q) / r_q)
repulsion_pairs = 0.5 * np.sum(np.outer(shell, shell)
                               / np.maximum.outer(r_q, r_q))
energy_density = kinetic + attraction + repulsion
energy_slope = 3 / 7 * Z**2 * B_out / b
assert abs(electrons / Z - 1) < 1e-7
assert abs(potential_nucleus / (-Z * B_out / b) - 1) < 1e-7
# the pair sum has a kink at equal radii, which limits its accuracy
assert abs(repulsion_pairs / repulsion - 1) < 1e-3
assert abs(energy_density / energy_slope - 1) < 1e-7
hartree_ev = physical_constants["Hartree energy in eV"][0]

print("All quantities are dimensionless unless a unit is given")
print(f"Lower end of first bracket: {B_floor:.6f}; upper end: 0")
print(f"Bisections to neighbouring doubles: {n_bisect}")
print(f"Slope B, outward shooting: {B_out:.10f}")
print(f"Slope B, inward integration: {B_in:.10f}")
print(f"Change of inward B, tail slope off by 1e-4: {B_disturbed-B_in:.1e}")
print(f"phi(50), outward: {phi_50_out:.8e}")
print(f"x^3 phi/144 at x=10000: {tail_ratio:.5f}")
print(f"Omitted part of 3-term series at t=0.1: {missing:.4e}")
print(f"Same from next three terms: {missing_series:.4e}")
for t0, found, shift, predicted in truncated:
    print(f"3-term start t0={t0}: B={found:.8f}, shift={shift:.3e}, "
          f"predicted={predicted:.3e}")
print(f"5-term start t0={t_e}: shift={shift_ext:.3e}, "
      f"leading estimate={shift_ext_pred:.3e}")
print(f"Sensitivity v at x=10: {v10:.4f}; by differences: {v10_diff:.4f}")
for x in (10, 100, 1000, 10000):
    print(f"Growth exponent of v at x={x}: {exponent(sens, x):.4f}")
print(f"Same at x=10000, error injected at x=10: "
      f"{exponent(sens_late, 1e4):.4f}")
print(f"Limiting growth exponent: {p_grow:.4f}; relative: {p_grow+3:.4f}")
for eps, x_est, x_zero, x_turn in failures:
    print(f"Slope error {eps:.0e}: estimate x={x_est:.2f}, "
          f"zero (B too low) x={x_zero:.2f}, minimum (too high) x={x_turn:.2f}")
print(f"Zero for error 1e-6 with loose integrator (rtol 1e-9): x={x_loose:.2f}")
print(f"Range factor per digit, errors 1e-6 to 1e-8: {digit_factor:.3f}")
print(f"Range factor per digit, large-x limit: {digit_limit:.3f}")
print(f"Slope -1.588071 turns up at x={x_six:.2f}")
print(f"Spacing of doubles near B: {ulp:.2e}; estimated reach x={x_ulp:.0f}")
print(f"Final bracket ends fail at x={x_ends[0]:.0f} and x={x_ends[1]:.0f}")
print(f"Cd: Z={Z}, length b={b:.6f} bohr")
print(f"Cd: electron number from density={electrons:.6f}")
print(f"Cd: repulsion potential at nucleus={potential_nucleus:.4f} hartree")
print(f"Cd: kinetic energy={kinetic:.3f} hartree")
print(f"Cd: nuclear attraction={attraction:.3f} hartree")
print(f"Cd: electron repulsion={repulsion:.3f} hartree")
print(f"Cd: total energy from density={energy_density:.3f} hartree")
print(f"Cd: total energy from slope={energy_slope:.3f} hartree")
print(f"Cd: total energy from slope={energy_slope*hartree_ev/1000:.3f} keV")
print("ALL CHECKS PASSED")
```

Output:

```
All quantities are dimensionless unless a unit is given
Lower end of first bracket: -2.289428; upper end: 0
Bisections to neighbouring doubles: 53
Slope B, outward shooting: -1.5880710226
Slope B, inward integration: -1.5880710226
Change of inward B, tail slope off by 1e-4: -1.8e-15
phi(50), outward: 6.32254772e-04
x^3 phi/144 at x=10000: 0.98924
Omitted part of 3-term series at t=0.1: -6.0102e-06
Same from next three terms: -6.0081e-06
3-term start t0=0.1: B=-1.58954001, shift=-1.469e-03, predicted=-1.488e-03
3-term start t0=0.03: B=-1.58811304, shift=-4.201e-05, predicted=-4.207e-05
3-term start t0=0.01: B=-1.58807260, shift=-1.578e-06, predicted=-1.578e-06
3-term start t0=0.005: B=-1.58807122, shift=-1.979e-07, predicted=-1.979e-07
5-term start t0=0.03: shift=8.573e-09, leading estimate=9.193e-09
Sensitivity v at x=10: 202.6697; by differences: 202.6697
Growth exponent of v at x=10: 3.1137
Growth exponent of v at x=100: 4.3711
Growth exponent of v at x=1000: 4.6989
Growth exponent of v at x=10000: 4.7595
Same at x=10000, error injected at x=10: 4.7595
Limiting growth exponent: 4.7720; relative: 7.7720
Slope error 1e-02: estimate x=3.55, zero (B too low) x=3.59, minimum (too high) x=2.97
Slope error 1e-04: estimate x=10.37, zero (B too low) x=10.45, minimum (too high) x=9.29
Slope error 1e-06: estimate x=23.69, zero (B too low) x=23.84, minimum (too high) x=21.67
Slope error 1e-08: estimate x=48.74, zero (B too low) x=49.03, minimum (too high) x=45.03
Zero for error 1e-6 with loose integrator (rtol 1e-9): x=23.84
Range factor per digit, errors 1e-6 to 1e-8: 1.434
Range factor per digit, large-x limit: 1.345
Slope -1.588071 turns up at x=39.77
Spacing of doubles near B: 2.22e-16; estimated reach x=555
Final bracket ends fail at x=592 and x=437
Cd: Z=48, length b=0.243611 bohr
Cd: electron number from density=48.000000
Cd: repulsion potential at nucleus=312.9062 hartree
Cd: kinetic energy=6436.927 hartree
Cd: nuclear attraction=-15019.497 hartree
Cd: electron repulsion=2145.642 hartree
Cd: total energy from density=-6436.927 hartree
Cd: total energy from slope=-6436.927 hartree
Cd: total energy from slope=-175.158 keV
ALL CHECKS PASSED
```
